# Half the bilayer splitting is not generally the bare interlayer hopping: a program that tests the result

```python
# Result under test: two identical layers with one real orbital each have
#   half-splitting |tau|, tau = (beta - alpha*S)/(1 - S^2),
#   midpoint M = (alpha - beta*S)/(1 - S^2) = alpha - S*tau,
# so the bare element beta = tau + M*S is not generally the half-splitting.
# alpha: same-layer element of H; beta: interlayer element; S: overlap.
# Model: each layer is a well -V0 sech^2(z/w); its exact ground orbital is
# proportional to sech^3(z/w). Energies in eV from vacuum, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
WIDTH = 0.25
SPACING = 0.62
DEPTH = 12 * KIN / WIDTH**2
MONO = -9 * KIN / WIDTH**2
z = np.linspace(-4.0, 4.0, 4001)
dz = z[1] - z[0]


def well(x):
    return -DEPTH / np.cosh(x / WIDTH)**2


def orbital(x):
    return np.sqrt(15 / (16 * WIDTH)) / np.cosh(x / WIDTH)**3


def orbital_slope(x):
    return -3 * np.tanh(x / WIDTH) * orbital(x) / WIDTH


def integral(values):
    return np.sum(values) * dz


def layer_matrices(distance, zero=0.0, field=0.0):
    """Hamiltonian and overlap by quadrature; field in V/nm."""
    centres = (-distance / 2, distance / 2)
    functions = [orbital(z - p) for p in centres]
    slopes = [orbital_slope(z - p) for p in centres]
    potential = sum(well(z - p) for p in centres) - zero + field * z
    ham, over = np.empty((2, 2)), np.empty((2, 2))
    for i in range(2):
        for j in range(2):
            over[i, j] = integral(functions[i] * functions[j])
            ham[i, j] = integral(KIN * slopes[i] * slopes[j]
                                 + potential * functions[i] * functions[j])
    return ham, over


def formulas(ham, over):
    alpha, beta, s = ham[0, 0], ham[0, 1], over[0, 1]
    tau = (beta - alpha * s) / (1 - s**2)
    mid = (alpha - beta * s) / (1 - s**2)
    return tau, mid


def grid_levels(centres):
    """Lowest levels of the full problem in a sinc-function grid basis."""
    step = 0.02
    x = np.arange(-160, 161) * step
    n = np.arange(len(x))
    diff = n[:, None] - n[None, :]
    safe = np.where(diff == 0, 1, diff)
    kinetic = 2.0 * (1 - 2 * (np.abs(diff) % 2)) / safe**2
    np.fill_diagonal(kinetic, np.pi**2 / 3)
    ham = KIN / step**2 * kinetic
    ham += np.diag(sum(well(x - p) for p in centres))
    return eigh(ham, eigvals_only=True, subset_by_index=[0, 1])


# General algebra against numerical generalized diagonalization.
rng = np.random.default_rng(7)
for _ in range(100):
    a, b = rng.uniform(-8, 8, 2)
    s = rng.uniform(-0.8, 0.8)
    h_test = np.array([[a, b], [b, a]])
    s_test = np.array([[1, s], [s, 1]])
    levels = eigh(h_test, s_test, eigvals_only=True)
    tau_test, mid_test = formulas(h_test, s_test)
    assert np.isclose((levels[1] - levels[0]) / 2, abs(tau_test), atol=1e-10)
    assert np.isclose(levels.mean(), mid_test, atol=1e-10)
    assert np.allclose(np.sort([(a + b) / (1 + s), (a - b) / (1 - s)]),
                       levels, atol=1e-10)

# The monolayer orbital and level against the full grid.
mono_grid = grid_levels([0.0])[0]
assert abs(mono_grid - MONO) < 1e-8
assert abs(integral(orbital(z)**2) - 1) < 1e-10

# Bilayer matrix elements and their physical decomposition.
H, O = layer_matrices(SPACING)
alpha, beta, S = H[0, 0], H[0, 1], O[0, 1]
left, right = orbital(z + SPACING / 2), orbital(z - SPACING / 2)
crystal = integral(left**2 * well(z - SPACING / 2))
transfer = integral(left * right * well(z + SPACING / 2))
assert abs(alpha - (MONO + crystal)) < 1e-9
assert abs(beta - (MONO * S + transfer)) < 1e-9
tau, midpoint = formulas(H, O)
E, vectors = eigh(H, O)
half = (E[1] - E[0]) / 2
assert vectors[0, 0] * vectors[1, 0] > 0  # lower state is bonding
assert abs(half - abs(transfer - crystal * S) / (1 - S**2)) < 1e-9
assert abs(E.mean() - MONO - (crystal - S * tau)) < 1e-9
assert E[1] - alpha > alpha - E[0]
assert abs(abs(beta) - half) > 0.01

# Changing the energy zero changes beta but not the splitting.
bare = {}
other_zero = midpoint + 2 * tau / S
for name, zero in [("monolayer level", MONO), ("same-layer element", alpha),
                   ("midpoint", midpoint), ("second special zero", other_zero)]:
    h_shift, o_shift = layer_matrices(SPACING, zero=zero)
    e_shift = eigh(h_shift, o_shift, eigvals_only=True)
    assert abs((e_shift[1] - e_shift[0]) / 2 - half) < 1e-9
    bare[name] = (zero, h_shift[0, 1])
assert abs(bare["midpoint"][1] + half) < 1e-9
assert abs(bare["second special zero"][1] - half) < 1e-9

# Symmetric orthogonalization yields the hopping that is the half-splitting.
o_values, o_vectors = np.linalg.eigh(O)
inverse_root = o_vectors @ np.diag(o_values**-0.5) @ o_vectors.T
H_orth = inverse_root @ H @ inverse_root
assert abs(abs(H_orth[0, 1]) - half) < 1e-9
assert abs(H_orth[0, 0] - E.mean()) < 1e-9

# Full-grid comparison: the two-orbital levels are variational upper bounds.
full = grid_levels([-SPACING / 2, SPACING / 2])
full_half = (full[1] - full[0]) / 2
assert np.all(full <= E + 1e-9)
scan = []
for distance in (0.62, 0.80, 1.00, 1.40):
    h_d, o_d = layer_matrices(distance)
    tau_d, _ = formulas(h_d, o_d)
    g = grid_levels([-distance / 2, distance / 2])
    scan.append((distance, o_d[0, 1], abs(h_d[0, 1]), abs(tau_d),
                 (g[1] - g[0]) / 2))
assert abs(scan[-1][3] / scan[-1][4] - 1) < 0.03

# A perpendicular field inside the bilayer.
field_mv_cm = 1.0
field = field_mv_cm * 0.1  # V/nm
delta = field * SPACING / 2
h_field, o_field = layer_matrices(SPACING, field=field)
e_field = eigh(h_field, o_field, eigvals_only=True)
half_field = (e_field[1] - e_field[0]) / 2
assert abs(half_field - np.sqrt(tau**2 + delta**2 / (1 - S**2))) < 1e-9

# Sensitivity to spacing and thermal energy.
spacing_change = 0.01
tau_far, _ = formulas(*layer_matrices(SPACING + spacing_change))
temperature = 300.0
thermal = const.k * temperature / const.e

# First-order unscreened Hartree effect in full bands, for rigid monolayer
# orbitals with the same profile at every in-plane wavevector. The model's
# unrestricted states draw charge into the gap instead, so these values do
# not give the size or sign of the effect in the full problem.
cell_constant = 0.32
cell_area = np.sqrt(3) / 2 * cell_constant**2
bonding = (left + right)**2 / (2 * (1 + S))
antibonding = (left - right)**2 / (2 * (1 - S))
density_change = 2 * (bonding + antibonding - left**2 - right**2) / cell_area
assert abs(integral(density_change)) < 1e-9
assert density_change[len(z) // 2] < 0  # rigid orbitals: less midplane charge
coulomb = const.e / const.epsilon_0 * 1e9  # V nm
slope = -coulomb * cumulative_trapezoid(density_change, z, initial=0)
hartree = cumulative_trapezoid(slope, z, initial=0)
assert abs(hartree[-1]) < 1e-7
shift_bonding = integral(hartree * bonding)
shift_antibonding = integral(hartree * antibonding)

print(f"well width parameter w = {WIDTH:.2f} nm")
print(f"layer spacing = {SPACING:.2f} nm")
print(f"hbar^2/(2m) = {KIN:.6f} eV nm^2")
print(f"well depth V0 = {DEPTH:.4f} eV")
print(f"monolayer level, formula = {MONO:.4f} eV")
print(f"monolayer level, full grid = {mono_grid:.4f} eV")
print(f"overlap S = {S:.5f} (no unit)")
print(f"neighbour-potential shift c = {crystal:.4f} eV")
print(f"potential transfer integral J = {transfer:.4f} eV")
print(f"monolayer level times S = {MONO * S:.4f} eV")
print(f"same-layer element alpha = {alpha:.4f} eV")
print(f"bare hopping beta, vacuum zero = {beta:.4f} eV")
print(f"beta - alpha*S = {beta - alpha * S:.4f} eV")
print(f"orthogonal hopping tau = {tau:.4f} eV")
print(f"bonding level = {E[0]:.4f} eV")
print(f"antibonding level = {E[1]:.4f} eV")
print(f"full splitting = {2 * half:.4f} eV")
print(f"half-splitting = {half:.4f} eV = {1000 * half:.1f} meV")
print(f"|beta| / half-splitting = {abs(beta) / half:.3f} (no unit)")
print(f"bonding shift from alpha = {E[0] - alpha:.4f} eV")
print(f"antibonding shift from alpha = {E[1] - alpha:.4f} eV")
print(f"midpoint = {midpoint:.4f} eV")
print(f"midpoint minus monolayer level = {midpoint - MONO:.4f} eV")
print(f"overlap part of midpoint shift = {-S * tau:.5f} eV")
for name, (zero, element) in bare.items():
    print(f"zero at {name}: {zero:.4f} eV; bare element {element:.4f} eV")
print(f"full-grid bonding level = {full[0]:.4f} eV")
print(f"full-grid antibonding level = {full[1]:.4f} eV")
print(f"full-grid half-splitting = {full_half:.4f} eV")
print(f"full-grid midpoint minus monolayer = {full.mean() - MONO:.4f} eV")
print(f"two-orbital error in half-splitting = {half - full_half:.4f} eV")
print(f"two-orbital error in midpoint = {E.mean() - full.mean():.4f} eV")
print("scan: spacing nm | S | |beta| eV | half eV | full-grid half eV")
for row in scan:
    print(f"{row[0]:.2f} | {row[1]:.3e} | {row[2]:.3e} | "
          f"{row[3]:.3e} | {row[4]:.3e}")
print(f"field inside bilayer = {field_mv_cm:.1f} MV/cm")
print(f"layer energy difference from field = {2 * delta:.4f} eV")
print(f"half-splitting with field = {half_field:.4f} eV")
print(f"increase of half-splitting by field = {half_field - half:.5f} eV")
print(f"spacing increase tested = {spacing_change:.2f} nm")
print(f"resulting half-splitting change = {abs(tau_far) - half:.4f} eV")
print(f"thermal energy at {temperature:.0f} K = {thermal:.4f} eV")
print(f"rough in-plane cell constant = {cell_constant:.2f} nm")
print(f"rigid-orbital Hartree change of half-splitting = "
      f"{(shift_antibonding - shift_bonding) / 2:.4f} eV")
print(f"rigid-orbital Hartree change of midpoint = "
      f"{(shift_antibonding + shift_bonding) / 2:.4f} eV")
print("done: every assertion held")
```

Running it gives:

```
well width parameter w = 0.25 nm
layer spacing = 0.62 nm
hbar^2/(2m) = 0.038100 eV nm^2
well depth V0 = 7.3152 eV
monolayer level, formula = -5.4864 eV
monolayer level, full grid = -5.4864 eV
overlap S = 0.03832 (no unit)
neighbour-potential shift c = -0.2928 eV
potential transfer integral J = -0.1043 eV
monolayer level times S = -0.2102 eV
same-layer element alpha = -5.7792 eV
bare hopping beta, vacuum zero = -0.3145 eV
beta - alpha*S = -0.0930 eV
orthogonal hopping tau = -0.0932 eV
bonding level = -5.8688 eV
antibonding level = -5.6825 eV
full splitting = 0.1864 eV
half-splitting = 0.0932 eV = 93.2 meV
|beta| / half-splitting = 3.375 (no unit)
bonding shift from alpha = -0.0896 eV
antibonding shift from alpha = 0.0968 eV
midpoint = -5.7756 eV
midpoint minus monolayer level = -0.2893 eV
overlap part of midpoint shift = 0.00357 eV
zero at monolayer level: -5.4864 eV; bare element -0.1043 eV
zero at same-layer element: -5.7792 eV; bare element -0.0930 eV
zero at midpoint: -5.7756 eV; bare element -0.0932 eV
zero at second special zero: -10.6398 eV; bare element 0.0932 eV
full-grid bonding level = -5.9316 eV
full-grid antibonding level = -5.6870 eV
full-grid half-splitting = 0.1223 eV
full-grid midpoint minus monolayer = -0.3229 eV
two-orbital error in half-splitting = -0.0291 eV
two-orbital error in midpoint = 0.0336 eV
scan: spacing nm | S | |beta| eV | half eV | full-grid half eV
0.62 | 3.832e-02 | 3.145e-01 | 9.319e-02 | 1.223e-01
0.80 | 7.053e-03 | 5.251e-02 | 1.330e-02 | 1.501e-02
1.00 | 9.252e-04 | 6.396e-03 | 1.307e-03 | 1.356e-03
1.40 | 1.244e-05 | 7.934e-05 | 1.107e-05 | 1.110e-05
field inside bilayer = 1.0 MV/cm
layer energy difference from field = 0.0620 eV
half-splitting with field = 0.0982 eV
increase of half-splitting by field = 0.00503 eV
spacing increase tested = 0.01 nm
resulting half-splitting change = -0.0090 eV
thermal energy at 300 K = 0.0259 eV
rough in-plane cell constant = 0.32 nm
rigid-orbital Hartree change of half-splitting = 0.0018 eV
rigid-orbital Hartree change of midpoint = -0.0309 eV
done: every assertion held
```
